# When Sixth-Order Cubic Anisotropy Makes [110] a Polarization Minimum: a program that tests the result

```python
# Result under test: for a polarization of fixed magnitude and direction n in a
# cubic crystal, with F = K1*s + K2*q per cell,
#   s = n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2,   q = n1^2 n2^2 n3^2,
# [110] is a strict local minimum if and only if K1 < 0 and K2 > -2*K1.
# With K2 = 0 it never is.  Energies are in meV per cell unless stated.
# kappa = K2/|K1|;  u = n3^2 on the mirror plane n1 = n2.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import fsolve, minimize, minimize_scalar

N110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
N111 = np.ones(3) / np.sqrt(3)
N100 = np.array([1.0, 0.0, 0.0])
IN_PLANE = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)
OUT_PLANE = np.array([0.0, 0.0, 1.0])


def energy(n, K1, K2, K3=0.0):
    a, b, c = n[0]**2, n[1]**2, n[2]**2
    s = a*b + b*c + c*a
    return K1*s + K2*a*b*c + K3*s**2


def mirror(u):
    return np.array([np.sqrt((1-u)/2), np.sqrt((1-u)/2), np.sqrt(u)])


def curvature(n, e, *K):
    """Second difference of the energy along the great circle from n towards e."""
    h = 1e-3
    plus = energy(n*np.cos(h) + e*np.sin(h), *K)
    minus = energy(n*np.cos(h) - e*np.sin(h), *K)
    return (plus + minus - 2*energy(n, *K)) / h**2


def stiffnesses(n, *K):
    e, f = np.linalg.svd(n[None, :])[2][1:]
    ee, ff = curvature(n, e, *K), curvature(n, f, *K)
    ef = curvature(n, (e+f)/np.sqrt(2), *K) - (ee+ff)/2
    return np.linalg.eigvalsh([[ee, ef], [ef, ff]])


def strict_minimum_110(*K):
    """Compare [110] with a small circle of directions around it."""
    r, alpha = 1e-3, np.linspace(0, 2*np.pi, 361)
    ring = (np.cos(r)*N110[:, None] + np.sin(r)*(
        np.outer(IN_PLANE, np.cos(alpha)) + np.outer(OUT_PLANE, np.sin(alpha))))
    return bool(np.all(energy(ring, *K) - energy(N110, *K) > 1e-14))


# Number of cubic invariants of each order, by averaging over the group
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        operations.append(np.diag(signs) @ np.eye(3)[list(perm)])
invariants = np.zeros(7)
for g in operations:
    c = np.real(np.poly(g))
    series = [1.0]
    for k in range(1, 7):
        series.append(-sum(c[j]*series[k-j] for j in range(1, min(3, k)+1)))
    invariants += np.array(series) / len(operations)
assert np.allclose(invariants, [1, 0, 1, 0, 2, 0, 3], atol=1e-9)

# Landau polynomial on the sphere against its reduction to K1 and K2
x, y, P = sp.symbols('x y P', positive=True)
a11, a12, a111, a112, a123 = sp.symbols('a11 a12 a111 a112 a123')
sq = [x, y, 1-x-y]
s_sym = sq[0]*sq[1] + sq[1]*sq[2] + sq[2]*sq[0]
q_sym = sq[0]*sq[1]*sq[2]
landau = (P**4*(a11*sum(v**2 for v in sq) + a12*s_sym)
          + P**6*(a111*sum(v**3 for v in sq)
                  + a112*sum(v**2*(1-v) for v in sq) + a123*q_sym))
K1_sym = (a12-2*a11)*P**4 + (a112-3*a111)*P**6
K2_sym = (3*a111-3*a112+a123)*P**6
assert sp.expand(landau - a11*P**4 - a111*P**6 - K1_sym*s_sym - K2_sym*q_sym) == 0

# Angular form and its expansion about [110]
t, phi, eps, k1, k2 = sp.symbols('t phi epsilon k1 k2', real=True)
n_sym = [sp.cos(t)*sp.cos(sp.pi/4+phi), sp.cos(t)*sp.sin(sp.pi/4+phi), sp.sin(t)]
F_def = energy(n_sym, k1, k2, 0)
F_ang = (k1*(sp.cos(t)**4*sp.cos(2*phi)**2/4 + sp.sin(t)**2*sp.cos(t)**2)
         + k2*sp.cos(t)**4*sp.sin(t)**2*sp.cos(2*phi)**2/4)
for values in [(0.3, 0.2, -1.1, 2.7), (-0.8, 1.1, 0.6, -1.9)]:
    sub = dict(zip((t, phi, k1, k2), values))
    assert abs(float((F_def-F_ang).subs(sub).evalf())) < 1e-12
origin = {t: 0, phi: 0}
assert sp.simplify(sp.diff(F_def, t).subs(origin)) == 0
assert sp.simplify(sp.diff(F_def, phi).subs(origin)) == 0
assert sp.simplify(sp.diff(F_def, t, phi).subs(origin)) == 0
assert sp.simplify(sp.diff(F_def, phi, 2).subs(origin) + 2*k1) == 0
assert sp.simplify(sp.diff(F_def, t, 2).subs(origin) - k1 - k2/2) == 0

# The criterion over the parameter plane, then the special cases
tested = accepted = 0
for A in np.linspace(-1, 1, 20):
    assert not strict_minimum_110(A, 0.0)
    for B in np.linspace(-2.9, 3.1, 31):
        found = strict_minimum_110(A, B)
        assert found == (A < 0 and B > -2*A)
        tested += 1
        accepted += found
assert 0 < accepted < tested
assert not strict_minimum_110(0.0, 0.0) and not strict_minimum_110(0.0, 1.0)
for u in (0.01, 0.05):
    edge = energy(mirror(u), -1.0, 2.0) - energy(N110, -1.0, 2.0)
    assert edge < 0 and abs(edge + u**2*(1-2*u)/4) < 1e-13


# All stationary directions, found numerically for K1 = -1, K2 = kappa
def census(kappa, rng):
    def equations(v):
        n, lam = v[:3], v[3]
        a = n*n
        others = np.array([a[1]*a[2], a[0]*a[2], a[0]*a[1]])
        grad = 2*n*(-(a.sum()-a) + kappa*others)
        return np.append(grad - lam*n, a.sum()-1)
    representatives = {}
    for _ in range(600):
        n = rng.normal(size=3)
        start = np.append(n/np.linalg.norm(n), -1.0)
        v = fsolve(equations, start, xtol=1e-12, full_output=True)[0]
        if np.max(np.abs(equations(v))) < 1e-10:
            representatives[tuple(np.round(np.sort(np.abs(v[:3])), 4))] = v[:3]
    counts, minima = [0, 0, 0], []
    for n in representatives.values():
        orbit = {tuple(np.round(g @ n, 4)+0.0) for g in operations}
        negative = int(np.sum(stiffnesses(n, -1.0, kappa) < 0))
        counts[negative] += len(orbit)
        if negative == 0:
            minima.append((energy(n, -1.0, kappa), np.min(np.abs(n))))
    lowest = '[111]' if min(minima)[1] > 0.5 else '[110]'
    return counts, lowest


rng = np.random.default_rng(7)
table = []
for kappa in (1.5, 2.2, 2.3, 2.9, 3.1, 4.0):
    counts, lowest = census(kappa, rng)
    assert counts[0] == (8 if kappa < 2 else 20 if kappa < 3 else 12)
    assert counts[0] - counts[1] + counts[2] == 2
    assert lowest == ('[111]' if kappa < 9/4 else '[110]')
    table.append((kappa, counts, lowest))

# Saddle position and height above [110], from a search on the mirror plane
for kappa, low, high, sign in ((2.5, 0.0, 1/3, -1), (4.0, 1/3, 1.0, 1)):
    fit = minimize_scalar(lambda u: sign*energy(mirror(u), -1.0, kappa),
                          bounds=(low, high), method='bounded',
                          options={'xatol': 1e-10})
    assert abs(fit.x - (1-2/kappa)) < 1e-5
    height = sign*fit.fun - energy(N110, -1.0, kappa)
    assert abs(height - (1-2/kappa)**2/4) < 1e-9

# Worked example: round model parameters
K1, K2 = -1.0, 4.0
cell_A, P_uC, T = 4.0, 30.0, 240.0
meV = 1e-3*const.e
volume = (cell_A*1e-10)**3
P_SI = P_uC*1e-2
k_phi, k_t = -2*K1, K1+K2/2
assert abs(curvature(N110, IN_PLANE, K1, K2)-k_phi) < 1e-4
assert abs(curvature(N110, OUT_PLANE, K1, K2)-k_t) < 1e-4
k_111 = -4/3*(K1+K2/3)
assert np.allclose(stiffnesses(N111, K1, K2), k_111, atol=1e-4)
u_saddle = 1+2*K1/K2
barrier = -K1*u_saddle**2/4
assert abs(energy(mirror(u_saddle), K1, K2)-energy(N110, K1, K2)-barrier) < 1e-12

# Small field along [001]: atomic-unit formula against direct minimization in SI
field_MVcm = 1e-3
field_energy = field_MVcm*1e8*P_SI*volume/meV
tilt = field_energy/k_t
fit = minimize_scalar(
    lambda a: energy(N110*np.cos(a)+OUT_PLANE*np.sin(a), K1, K2)
    - field_energy*np.sin(a), bounds=(-0.2, 0.2), method='bounded',
    options={'xatol': 1e-10})
bohr = const.physical_constants['Bohr radius'][0]
hartree = const.physical_constants['Hartree energy'][0]
chi = (4*np.pi*(P_SI*bohr**2/const.e)**2*(volume/bohr**3)/(k_t*meV/hartree))
chi_direct = P_SI*np.sin(fit.x)/(const.epsilon_0*field_MVcm*1e8)
# Tolerance allows for the nonlinear response, of relative order tilt squared
assert abs(fit.x/tilt-1) < 3e-3 and abs(chi_direct/chi-1) < 3e-3
anisotropy_field = k_t*meV/(P_SI*volume)/1e8

# Soft magnitude: p = P/P0, K1 is assumed to scale as p^4, without its
# sixth-order part, and K2 as p^6
chi_radial = 100.0
k_r = P_SI**2*volume/(const.epsilon_0*chi_radial)/meV


def soft_energy(p):
    a, b, c = p[0]**2, p[1]**2, p[2]**2
    return k_r/8*(a+b+c-1)**2 + K1*(a*b+b*c+c*a) + K2*a*b*c


p_syms = sp.symbols('p1:4', real=True)
p2 = k_r/(k_r+2*K1)
point = dict(zip(p_syms, np.sqrt(p2)*N110))
G = soft_energy(p_syms)
assert max(abs(float(sp.diff(G, v).subs(point))) for v in p_syms) < 1e-10
hessian = np.array(sp.hessian(G, p_syms).subs(point)).astype(float)
expected = sorted([-2*K1*p2, K1*p2+K2*p2**2/2, k_r])
assert np.allclose(np.linalg.eigvalsh(hessian), expected, atol=1e-9)
soft_saddle = minimize(lambda v: soft_energy(v[1]*mirror(np.clip(v[0], 0, 1))),
                       [u_saddle, 1.0], method='Nelder-Mead',
                       options={'xatol': 1e-9, 'fatol': 1e-13, 'maxiter': 2000})
soft_barrier = soft_saddle.fun - soft_energy(np.sqrt(p2)*N110)


def radial_force(n):
    return 4*energy(n, K1, 0.0) + 6*energy(n, 0.0, K2)


estimate = (radial_force(N110)**2-radial_force(mirror(u_saddle))**2)/(2*k_r)
# Leading order in anisotropy over radial stiffness, hence the 20 % allowance
assert abs((soft_barrier-barrier)/estimate-1) < 0.2

# Eighth-order term K3*s^2: the interval of K3 that leaves [110] a minimum
K3_low, K3_high = -2*K1-K2, -2*K1
for K3, inside in ((K3_low-0.02, False), (K3_low+0.02, True),
                   (K3_high-0.02, True), (K3_high+0.02, False)):
    assert strict_minimum_110(K1, K2, K3) == inside

# Sizes of other neglected effects, from rough material inputs
young_GPa, electrostriction, stress_MPa = 100.0, 0.1, 10.0
strain = electrostriction*P_SI**2
strain_energy = 0.5*young_GPa*1e9*strain**2*volume/meV
stress_energy = stress_MPa*1e6*strain*volume/meV
eps_background = 7.0
depolarization = P_SI**2*volume/(2*const.epsilon_0*eps_background)/meV
bare_fraction = np.sqrt(barrier/depolarization)
thermal = const.k*T/meV
cells = 40*thermal/barrier
region_nm = cells**(1/3)*cell_A/10
breakdown_MVcm = 0.1

print('cubic invariants at orders 2, 4, 6:', *np.rint(invariants[2::2]).astype(int))
print(f'parameter pairs tested: {tested}, with [110] a strict minimum: {accepted}')
print('kappa = K2/|K1|, K1 < 0: minima, saddles, maxima, lowest direction')
for kappa, counts, lowest in table:
    print(f'  {kappa:.1f}: {counts[0]}, {counts[1]}, {counts[2]}, {lowest}')
print(f'cell edge: {cell_A:.1f} angstrom')
print(f'polarization: {P_uC:.0f} uC/cm2')
print(f'temperature: {T:.0f} K')
print(f'K1: {K1:.1f} meV per cell')
print(f'K2: {K2:.1f} meV per cell')
print(f'threshold -2*K1 for a local minimum: {-2*K1:.2f} meV')
print(f'threshold -9*K1/4 for the lowest minimum: {-9*K1/4:.2f} meV')
print(f'energy of [100]: {energy(N100, K1, K2):.4f} meV')
print(f'energy of [110]: {energy(N110, K1, K2):.4f} meV')
print(f'energy of [111]: {energy(N111, K1, K2):.4f} meV')
print(f'in-plane stiffness at [110]: {k_phi:.3f} meV/rad2')
print(f'out-of-plane stiffness at [110]: {k_t:.3f} meV/rad2')
print(f'out-of-plane stiffness with K2 = 0: {K1:.3f} meV/rad2')
print(f'stiffness at [111]: {k_111:.3f} meV/rad2')
print(f'saddle position n3^2: {u_saddle:.3f}')
print(f'barrier above [110]: {barrier:.4f} meV = {barrier*meV/hartree:.3e} hartree')
print(f'applied field along [001]: {field_MVcm:.3f} MV/cm')
print(f'tilt, linear formula: {tilt:.5f} rad')
print(f'tilt, direct minimization: {fit.x:.5f} rad')
print(f'transverse susceptibility, formula: {chi:.0f}')
print(f'transverse susceptibility, direct: {chi_direct:.0f}')
print(f'field scale k_t/(P*volume): {anisotropy_field:.4f} MV/cm')
print(f'rough breakdown field (input): {breakdown_MVcm:.1f} MV/cm')
print(f'field scale / breakdown field: {anisotropy_field/breakdown_MVcm:.2f}')
print(f'rough radial susceptibility (input): {chi_radial:.0f}')
print(f'radial stiffness: {k_r:.1f} meV')
print(f'P/P0 at [110] with soft magnitude: {np.sqrt(p2):.4f}')
print(f'barrier with soft magnitude: {soft_barrier:.4f} meV')
print(f'eighth-order K3 that keeps the local minimum: {K3_low:.1f} to {K3_high:.1f} meV')
print(f'rough Young modulus (input): {young_GPa:.0f} GPa')
print(f'rough electrostriction (input): {electrostriction:.1f} m4/C2')
print(f'spontaneous strain: {100*strain:.2f} %')
print(f'spontaneous-strain energy: {strain_energy:.2f} meV per cell')
print(f'energy from a stress of {stress_MPa:.0f} MPa: {stress_energy:.4f} meV per cell')
print(f'rough background permittivity (input): {eps_background:.0f}')
print(f'depolarization energy, bare slab: {depolarization:.0f} meV per cell')
print(f'bare charge fraction matching the barrier (rigid P, fixed charge): {100*bare_fraction:.2f} %')
print(f'thermal energy kT: {thermal:.2f} meV')
print(f'cells for a coherent barrier of 40 kT at fixed magnitude: {cells:.0f}')
print(f'edge of that region: {region_nm:.1f} nm')
print('OK')
```

Running it gives:

```
cubic invariants at orders 2, 4, 6: 1 2 3
parameter pairs tested: 620, with [110] a strict minimum: 105
kappa = K2/|K1|, K1 < 0: minima, saddles, maxima, lowest direction
  1.5: 8, 12, 6, [111]
  2.2: 20, 24, 6, [111]
  2.3: 20, 24, 6, [110]
  2.9: 20, 24, 6, [110]
  3.1: 12, 24, 14, [110]
  4.0: 12, 24, 14, [110]
cell edge: 4.0 angstrom
polarization: 30 uC/cm2
temperature: 240 K
K1: -1.0 meV per cell
K2: 4.0 meV per cell
threshold -2*K1 for a local minimum: 2.00 meV
threshold -9*K1/4 for the lowest minimum: 2.25 meV
energy of [100]: 0.0000 meV
energy of [110]: -0.2500 meV
energy of [111]: -0.1852 meV
in-plane stiffness at [110]: 2.000 meV/rad2
out-of-plane stiffness at [110]: 1.000 meV/rad2
out-of-plane stiffness with K2 = 0: -1.000 meV/rad2
stiffness at [111]: -0.444 meV/rad2
saddle position n3^2: 0.500
barrier above [110]: 0.0625 meV = 2.297e-06 hartree
applied field along [001]: 0.001 MV/cm
tilt, linear formula: 0.01198 rad
tilt, direct minimization: 0.01199 rad
transverse susceptibility, formula: 4060
transverse susceptibility, direct: 4063
field scale k_t/(P*volume): 0.0834 MV/cm
rough breakdown field (input): 0.1 MV/cm
field scale / breakdown field: 0.83
rough radial susceptibility (input): 100
radial stiffness: 40.6 meV
P/P0 at [110] with soft magnitude: 1.0256
barrier with soft magnitude: 0.0724 meV
eighth-order K3 that keeps the local minimum: -2.0 to 2.0 meV
rough Young modulus (input): 100 GPa
rough electrostriction (input): 0.1 m4/C2
spontaneous strain: 0.90 %
spontaneous-strain energy: 1.62 meV per cell
energy from a stress of 10 MPa: 0.0360 meV per cell
rough background permittivity (input): 7
depolarization energy, bare slab: 290 meV per cell
bare charge fraction matching the barrier (rigid P, fixed charge): 1.47 %
thermal energy kT: 20.68 meV
cells for a coherent barrier of 40 kT at fixed magnitude: 13236
edge of that region: 9.5 nm
OK
```
